# Image energies in dielectric stacks by recursive reflection and a convergent integral

An electron is photoemitted from a nickel silicide gate into a 3 nm film of SiO₂. Behind the oxide lie a 6 nm silicon film, 25 nm of buried oxide and a silicon handle. The charge polarizes every interface, and the resulting image energy shifts the top of the barrier the electron must cross. Next to one metal surface a single image charge gives the energy. Here each image is itself reflected by the other interfaces, and an efficient way of adding all the reflections is needed.

## The smallest case: metal, oxide, silicon

Take first an oxide of permittivity $\varepsilon$ and thickness $d$ between a metal on the left and thick silicon on the right. The charge $q$ is at distance $a$ from the left face and $b=d-a$ from the right one. The media are isotropic, respond locally and linearly, and have positive permittivities and flat, sharp interfaces. The algebra is in Gaussian atomic units. For numbers, $q^2$ becomes $C=e^2/4\pi\epsilon_0=1.43996$ eV nm.

Write the potential as $\Phi(\boldsymbol\rho,z)=\int \frac{d^2k}{(2\pi)^2}e^{i\mathbf k\cdot\boldsymbol\rho}\phi(k,z)$. Poisson's equation becomes

$$(\varepsilon\phi')'-\varepsilon k^2\phi=-4\pi q\,\delta(z-z_0).$$

In an unbounded medium $\phi=Ae^{-k|z-z_0|}$. Its slope jumps by $-2kA$ at the charge, so $-2k\varepsilon A=-4\pi q$ and $A=2\pi q/(\varepsilon k)$.

Let the induced potential at the charge be $A\,F(k)$. Back in real space,

$$\Phi_{\rm ind}=\int_0^\infty\frac{k\,dk}{2\pi}\,\frac{2\pi q}{\varepsilon k}F=\frac q\varepsilon\int_0^\infty F\,dk .$$

If the charge is built up as $\lambda q$, the induced potential is $\lambda\Phi_{\rm ind}$. The work is $\int_0^1\lambda\Phi_{\rm ind}\,q\,d\lambda=q\Phi_{\rm ind}/2$, hence

$$W=\frac{q^2}{2\varepsilon}\int_0^\infty F(k)\,dk. \tag{1}$$

This energy is measured from the same charge in unbounded oxide. Comparing energies in different layers would also require their band offsets and bulk self-energies.

**One interface.** Let a potential $e^{-kz}$ in medium $i$ meet medium $j$ at $z=0$. The total is $e^{-kz}+re^{kz}$ in $i$ and $Te^{-kz}$ in $j$. Continuity of $\phi$ and $\varepsilon\phi'$ gives $1+r=T$ and $\varepsilon_i(1-r)=\varepsilon_jT$. Eliminating $T$,

$$r_{ij}=\frac{\varepsilon_i-\varepsilon_j}{\varepsilon_i+\varepsilon_j}. \tag{2}$$

An ideal metal forces $\phi=0$, so $r=-1$. From oxide ($\varepsilon=2.1$) to silicon (11.7), $r=-9.6/13.8=-0.696$.

**Two interfaces.** Call the reflection coefficients of the two sides $R_-$ and $R_+$. In units of $A$, let $L$ and $M$ be the reflected amplitudes at the left and right faces. Each face reflects the direct potential plus what arrives from the other face:

$$L=R_-(e^{-ka}+Me^{-kd}),\qquad M=R_+(e^{-kb}+Le^{-kd}).$$

Define $P=R_-R_+e^{-2kd}$. Substituting each equation into the other,

$$L=\frac{R_-(e^{-ka}+R_+e^{-k(b+d)})}{1-P},\qquad M=\frac{R_+(e^{-kb}+R_-e^{-k(a+d)})}{1-P}.$$

At the charge $F=Le^{-ka}+Me^{-kb}$. Since $a+b=d$, each cross term equals $P$, and

$$F=\frac{R_-e^{-2ka}+R_+e^{-2kb}+2P}{1-P}. \tag{3}$$

With only three media, $R_\mp$ are the constants $r_\mp$. Expanding $1/(1-P)$ and using $\int_0^\infty e^{-2k\ell}dk=1/(2\ell)$ turns (1) into a sum over image charges:

$$W=\frac{q^2}{4\varepsilon}\left[\sum_{n\ge0}(r_-r_+)^n\left(\frac{r_-}{nd+a}+\frac{r_+}{nd+b}\right)+2\sum_{n\ge1}\frac{(r_-r_+)^n}{nd}\right]. \tag{4}$$

The two terms with $n=0$ in the first sum are the local images. At $a=1$ nm they give

$$\frac{1.43996}{4\times2.1}\left(-1-\frac{0.696}{2}\right)=-0.231\ \text{eV}.$$

**Two metals.** For $r_-=r_+=-1$ the separate sums diverge, but their terms can be grouped as $-1/(nd+a)-1/(nd+b)+2/[(n+1)d]$. The digamma series $\psi(x)=-\gamma+\sum_{n\ge0}[1/(n+1)-1/(n+x)]$ then gives

$$W=\frac{q^2}{4\varepsilon d}\left[\psi(a/d)+\psi(b/d)+2\gamma\right].$$

In (3) this case is $0/0$ at $k=0$. To first order the numerator is $2k(a+b)-4kd=-2kd$ and the denominator is $2kd$, so $F\to-1$ and the integral is regular. For $d=3$ nm and $a=0.7$ nm, the integral and the closed formula both give $-0.252742$ eV.

## Adding a layer

Now let the right side contain a layer $j$ of thickness $t$, with coefficient $R'$ at its far face. Measuring $z$ from the near face, write the potential in the layer as $T(e^{-kz}+xe^{kz})$. At $z=t$ the ratio of returning to outgoing parts is $xe^{2kt}$. It must equal $R'$, so

$$x=R'e^{-2kt}.$$

Matching at the near face gives $1+R=T(1+x)$ and $\varepsilon_i(1-R)=\varepsilon_jT(1-x)$. Divide the second by the first, and use $\varepsilon_j/\varepsilon_i=(1-r)/(1+r)$ from (2):

$$\frac{1-R}{1+R}=\frac{1-r}{1+r}\,\frac{1-x}{1+x}. \tag{5}$$

Solving for $R$,

$$R=\frac{(1+r)(1+x)-(1-r)(1-x)}{(1+r)(1+x)+(1-r)(1-x)}=\frac{r+x}{1+rx}. \tag{6}$$

Start at the outermost half-space and apply (6) inward, one layer at a time. Every exponential decays. An ideal metal must end the list, since nothing behind it is seen.

Here is a case worked by hand. From a host with $\varepsilon=2.1$, look through 0.2 nm of permittivity 3.9 into 600 nm of permittivity 11.7, at $k=1.5$ nm⁻¹. The far side of the thick layer contributes a factor $e^{-1800}$, which is negligible. Its near face has $r=(3.9-11.7)/15.6=-0.5$, so $x=-0.5e^{-0.6}=-0.2744$. The first interface has $r=-0.3$, and

$$R=\frac{-0.3-0.2744}{1+0.0823}=-0.5307.$$

A product of matrices containing $\cosh kt$ and $\sinh kt$ needs $e^{900}$, beyond double-precision range, and returns no number. The same product in arithmetic of ordinary 53-bit precision but a far wider exponent range gives $-0.5307163239$, as the recursion does in double precision.

Errors are also controlled. Because $\operatorname{artanh}u=-\frac12\ln\frac{1-u}{1+u}$, equation (5) says $\operatorname{artanh}R=\operatorname{artanh}r+\operatorname{artanh}x$. With $e=e^{-2kt}$ and $x=eR'$, a small error in $\operatorname{artanh}R'$ is multiplied by

$$\frac{e(1-R'^2)}{1-e^2R'^2}\le1,$$

because denominator minus numerator is $(1-e)(1+eR'^2)\ge0$. An inherited error in $\operatorname{artanh}R$ therefore does not grow, though each layer adds its own rounding.

## Making the integral converge well

In (3) the slowest terms decay as $e^{-2ka}$ and $e^{-2kb}$. Near a face the integral therefore needs large $k$, and at a sharp interface with $r\ne0$ the energy diverges. The cause is the local image, whose integral is known. Split

$$R=r+\delta,\qquad \delta=\frac{r+x}{1+rx}-r=\frac{(1-r^2)x}{1+rx},$$

and use the last form, which avoids subtracting nearly equal numbers. Then write $1/(1-P)=1+P/(1-P)$ in (3):

$$F=R_-e^{-2ka}+R_+e^{-2kb}+\frac{P(R_-e^{-2ka}+R_+e^{-2kb}+2)}{1-P}.$$

Subtracting $r_-e^{-2ka}+r_+e^{-2kb}$ leaves

$$G=\delta_-e^{-2ka}+\delta_+e^{-2kb}+\frac{P(R_-e^{-2ka}+R_+e^{-2kb}+2)}{1-P}, \tag{7}$$

$$W=\frac{q^2}{4\varepsilon}\left(\frac{r_-}{a}+\frac{r_+}{b}\right)+\frac{q^2}{2\varepsilon}\int_0^\infty G\,dk. \tag{8}$$

Since $\delta_\mp$ carries the factor $e^{-2kt_\mp}$ of the neighbouring layer, $G$ decays on the length $s=\min(d,\,a+t_-,\,b+t_+)$. A side that is a single dielectric or ideal-metal half-space has $\delta=0$ and drops out of the minimum. A cutoff at $k=20/s$ leaves exponentials of order $e^{-40}$.

At 0.001 nm from the metal in the three-medium case, the integral of $F$ on wavevectors chosen for $G$ has a relative error of 0.985 against (4), since $e^{-2ka}$ has hardly begun to decay at the cutoff. Equation (8) on the same wavevectors agrees to rounding. This position tests the numerics alone: the local term there is about $-171$ eV, far outside the physical validity of a sharp interface.

**Panels.** For complex $k$ with positive real part, $|e^{-2kt}|<1$. For real $r$, expansion gives

$$|1+rx|^2-|r+x|^2=(1-r^2)(1-|x|^2),$$

so $|x|<1$ implies $|R|\le1$ at every step. Then $|P|<1$, and $G$ has no singularity in the right half-plane. Map a panel $[k_1,2k_1]$ to $[-1,1]$ by $u=(k-\frac32k_1)/(\frac12k_1)$. The line $\operatorname{Re}k=0$ becomes $\operatorname{Re}u=-3$. The ellipse with foci $\pm1$ and major semi-axis 3 thus contains no singularity, and its semi-axes add up to $3+2\sqrt2$. By the standard result for Gauss–Legendre quadrature, the error factor per added node is, in the limit of many nodes, at most $(3+2\sqrt2)^{-2}\approx1/34$.

The first panel, $[0,k_0]$, is not covered by this argument. I take $k_0=\varepsilon_{\min}/(\varepsilon_{\max}\ell)$, where $\ell$ is the sum of all finite lengths, and let the measured errors judge the choice. For the five-medium device, at five positions from 0.5 to 2.5 nm, the largest error against 40 nodes per panel is

- $6.4\times10^{-5}$ eV with 2 nodes,
- $5.9\times10^{-8}$ eV with 4 nodes,
- $3.5\times10^{-14}$ eV with 8 nodes.

From 2 to 4 nodes the error falls by a factor of about 1100. These errors are totals over all panels, including the first, so they test the whole scheme and not the bound for a single panel. With 16 nodes, 12 panels and 192 wavevectors suffice at $a=1$ nm.

## The general algorithm

1. List the media on each side of the charge, nearest first.
2. Find $s$ and $\ell$, and lay Gauss panels $[0,k_0],[k_0,2k_0],\dots$ until $20/s$ is covered.
3. At each node, apply (6) from outside inward on both sides, storing $r$ and $\delta$ separately.
4. Form $G$ from (7), sum it with the weights, and add the local term in (8).

If the charge is in an outer half-space, the missing side has $r=\delta=0$ and infinite distance. If $s$ is infinite, the local term is the whole answer.

A metal with finite screening fits in as a last medium. Inside it $\phi''=(k^2+\kappa^2)\phi$, so the flux condition contains $\varepsilon_j\sqrt{k^2+\kappa^2}$ instead of $\varepsilon_jk$. In (2), $\varepsilon_j$ becomes $\varepsilon_j\sqrt{1+\kappa^2/k^2}$, whose real part is positive for $\operatorname{Re}k>0$, so again $|r|<1$. If the charge is in the adjacent layer, its distance to this metal must be included in $s$, because $\delta$ then has no exponential factor of its own.

An independent calculation solves for the interface potentials by balancing the flux at each interface. On 60 random stacks, at five wavevectors each, its $F$ differs from (3) by at most $6.2\times10^{-14}$. Integrated for the device at 1 nm, it gives $-0.18200256$ eV, as does (8). The factor $\frac12$ is tested by the force: the slope of $W$ there is 0.14781 eV/nm, and the gradient of the induced potential gives 0.14776 eV/nm, both from finite differences with a 0.02 nm step.

## The silicide gate

For a fast electron take the optical permittivity of the oxide, 2.1. The full stack gives, in eV:

| $x$ (nm) | local images | rest | $W$ |
|---|---|---|---|
| 0.5 | −0.391 | 0.045 | −0.345 |
| 1.0 | −0.231 | 0.049 | −0.182 |
| 1.5 | −0.194 | 0.052 | −0.142 |
| 2.0 | −0.205 | 0.053 | −0.152 |
| 2.5 | −0.307 | 0.053 | −0.254 |

The rest is positive for a reason visible in (7). Both sides of the gate oxide have negative $R$, so $P>0$, and the bracket multiplying it cannot be negative. The buried oxide reflects with positive sign back into the film, so $\delta_+$ is positive too.

A field of 1 MV/cm in the oxide adds $-fx$ with $f=0.1$ eV/nm. With one metal interface the barrier shift is $-fx-C/(4\varepsilon x)$. Its derivative vanishes at $x^2=C/(4\varepsilon f)$, where both terms equal $-fx$. Thus

$$x=\sqrt{\frac{1.43996}{0.84}}=1.309\ \text{nm},\qquad \Delta=2fx=\sqrt{\frac{Cf}{\varepsilon}}=0.262\ \text{eV}.$$

At the same field, the full stack puts the top at 1.15 nm (11.5 Å) and lowers it by 0.279 eV. Keeping two local images gives 0.329 eV, so omitting the other reflections costs more than omitting the silicon altogether. Replacing film, buried oxide and handle by bulk silicon changes the lowering by just 0.5 meV.

**Beside a real device.** Fully silicided NiSi gates and thin silicon films on buried oxide are real structures; the thicknesses, field and material constants here are rough typical values. One insecure assumption is the purely electronic response of the oxide. At a constant kinetic energy of 0.3 eV, an electron of mass $0.5m_e$ would reach the barrier top in 2.5 fs; on the computed profile the transit takes 2.0 fs if 0.3 eV is left at the top, but an electron near threshold slows down there and needs about 4 fs with 0.03 eV left. These are classical estimates: the wavelength at 0.3 eV is about 3 nm, as large as the oxide is thick. For a phonon of 0.15 eV, angular frequency times transit time is 0.57, which is not small, so the lattice can partly follow. With the static permittivity 3.9 in both oxides and the field held fixed, the lowering is 0.196 eV, a change of 0.083 eV. This is the change for a lattice that follows completely. For a single oscillator the share of the lattice response built up after a time $t$ is $1-\cos\omega t$, about 0.16 at $\omega t=0.57$, which suggests a shift of roughly 0.01 eV at 2.5 fs and 0.05 eV at 5 fs. The model itself, being static, cannot say where between the two limits the lowering lies.

Two other omissions that can be estimated within the model move it by about 0.01 eV each. For a free-electron metal, the density of states $k_F/\pi^2$ in atomic units gives $\kappa^2=4\pi k_F/\pi^2=4k_F/\pi$. A rough density of $10^{23}$ cm⁻³ then means a screening length of 0.054 nm and, with background permittivity 1 in the metal, a lowering of 0.266 eV; a background of 5 gives 0.273 eV. This screening model places the effective image plane inside the metal. Self-consistent jellium surfaces place it slightly outside, which would raise the lowering instead, so only the size of this correction, not its sign, should be taken from the estimate. A perfectly conducting silicon film, the limit of strong free-carrier screening, gives 0.287 eV.

Tunnelling blurs the threshold. For a parabolic top with $V''=-m\omega^2$, the turning points at depth $D$ are $\pm x_0$ with $x_0^2=2D/(m\omega^2)$, and the semiclassical exponent is

$$\frac{2m\omega}{\hbar}\int_{-x_0}^{x_0}\sqrt{x_0^2-x^2}\,dx=\frac{\pi m\omega x_0^2}{\hbar}=\frac{2\pi D}{\hbar\omega}.$$

The energy scale $\hbar\omega/2\pi$ is 0.032 eV, slightly above the thermal 0.026 eV at 300 K. At $D=0.01$ eV the parabola gives an exponent of 0.311 and the computed profile 0.310. For tunnelling through the whole oxide, a 3.5 eV square barrier gives a probability of order $10^{-18}$ for mass $0.5m_e$; the exponent scales as $\sqrt m$, and $0.3m_e$ gives $10^{-14}$. This rough estimate leaves out the field and the image energy, which both lower the barrier and raise the probability. The field is a tenth of a rough breakdown value of 10 MV/cm.

Atomic structure at the interfaces and quantum exchange and correlation near the metal lie outside the model, so its energies within a few tenths of a nanometre of a face should not be trusted. The numerical output follows.

## Table of computed values

```
e^2/(4 pi eps0) = 1.43996 eV nm
largest response error, random stacks = 6.2e-14
W at 1 nm, recursion = -0.18200256 eV
W at 1 nm, nodal solver = -0.18200256 eV
dW/dx at 1 nm, from energy = 0.14781 eV/nm
dW/dx at 1 nm, from field = 0.14776 eV/nm
two metals 3 nm apart, charge at 0.7 nm: W = -0.252742 eV
same, digamma formula = -0.252742 eV
overflow test: k = 1.5 1/nm, layer = 600 nm
R: matrix product nan, recursion -0.5307163239
R: high-precision matrix product -0.5307163239
relative error at 0.001 nm, raw integral = 0.985
relative error at 0.001 nm, subtracted = 2.2e-16
largest error with 2 nodes per panel = 6.4e-05 eV
largest error with 4 nodes per panel = 5.9e-08 eV
largest error with 8 nodes per panel = 3.5e-14 eV
largest error with 16 nodes per panel = 2.8e-17 eV
wavevectors used at 1 nm = 192
screened metal, k=0.5/nm: response grid -0.37193, recursion -0.37192
permittivity: SiO2 optical 2.1, static 3.9, Si 11.7
thickness: oxide 3.0, Si film 6.0, buried oxide 25.0 nm
oxide field = 1.0 MV/cm
x = 0.5 nm: local -0.3905, rest 0.0453, W -0.3453 eV
x = 1.0 nm: local -0.2311, rest 0.0490, W -0.1820 eV
x = 1.5 nm: local -0.1938, rest 0.0515, W -0.1423 eV
x = 2.0 nm: local -0.2050, rest 0.0528, W -0.1522 eV
x = 2.5 nm: local -0.3071, rest 0.0530, W -0.2541 eV
barrier top, full stack: x = 1.151 nm = 11.51 angstrom
lowering, full stack = 0.2786 eV
one interface: x = 1.309 nm, lowering = 0.2619 eV
two local images: x = 1.131 nm, lowering = 0.3285 eV
bulk silicon: x = 1.147 nm, lowering = 0.2791 eV
effect of buried oxide on lowering = -0.51 meV
static oxide: x = 0.925 nm, lowering = 0.1956 eV
metal density 1e+23 cm^-3, screening length 0.0538 nm
screened metal: x = 1.052 nm, lowering = 0.2655 eV
conducting Si film: x = 1.095 nm, lowering = 0.2868 eV
oxide electron mass = 0.5 m_e, curvature at top = -0.2678 eV/nm^2
tunnelling energy scale at top = 0.0322 eV
action 0.01 eV below top: profile 0.3098, parabola 0.3110
thermal energy at 300 K = 0.0259 eV
tunnelling through a 3.5 eV square barrier = 2.2e-18
transit at 0.3 eV kinetic energy = 2.50 fs
phonon 0.15 eV: angular frequency times transit = 0.57
field over rough breakdown field 10.0 MV/cm = 0.10
```
